**Surface formula for the electronic pressure of a neutral atomic sphere**

The program tests \(3PV=\sum f|c_l|^2S\varphi_l^2(S)\{(D_l-l)(D_l+l+1)+S^2[E-\epsilon_{xc}(S)]\}\) in Rydberg units. Here \(S\) and \(V\) are the sphere radius and volume, \(f\) is the occupation, \(|c_l|^2\) the angular-momentum weight, \(\varphi_l\) the normalized radial function at energy \(E\), \(D_l\) its logarithmic derivative at \(S\), and \(\epsilon_{xc}\) the exchange-correlation energy per electron. It solves a four-electron model crystal, whose structure matrices are chosen numbers and not those of a real lattice, self-consistently at two radii and asserts that the surface formula and the volume virial both agree with a numerical derivative of the total energy within \(5\times10^{-6}\) Ry. Further assertions cover the Hermitian boundary matrix, tail cancellation, the Coulomb and exchange-correlation identities, and the shift of a level in a frozen potential. The radial data in the surface formula come from an outward integration separate from the variational basis used for the total energy. The output gives \(3PV=-0.825428\) Ry at 2.4 bohr and \(-1.327898\) Ry at 3.0 bohr by all three routes. It also shows that putting the exchange-correlation potential \(\mu_{xc}(S)\) in place of \(\epsilon_{xc}(S)\), which drops the surface term \(4\pi S^3n(S)[\mu_{xc}(S)-\epsilon_{xc}(S)]\) with \(n\) the electron density, reverses the sign of the pressure at the smaller radius, and that the core states' terms make up about 3% of the sum there. That share is set by the model's boundary condition, which matches the deep core level to a tail of zero kinetic energy, so it is not an estimate of a real core pressure.

## Verification by program

```python
# Result under test: electronic pressure P of a neutral atomic sphere of radius S,
#   3 P V = sum over occupied states and l of
#           c_l^2 S phi_l(S)^2 { (D_l-l)(D_l+l+1) + S^2 [E - eps_xc(S)] },
# where V = 4 pi S^3/3, P = -dE_total/dV, phi_l is the radial solution at energy E
# normalized in the sphere, D_l = S phi_l'(S)/phi_l(S), c_l^2 is the l weight of
# the state, and eps_xc is the exchange-correlation energy per electron.
# Rydberg units: hbar^2/2m = 1, e^2 = 2, length in bohr.
# The crystal enters through scale-free structure matrices (channels s, p, d).
# Total energies come from a variational polynomial basis; D_l and phi_l(S) in the
# surface formula come from a separate outward integration.
import numpy as np
from numpy.polynomial import chebyshev, legendre
from scipy.constants import physical_constants
from scipy.integrate import solve_ivp
from scipy.special import eval_jacobi
from pyscf.dft import libxc

CHARGE = 4.0
NBASIS = 28
DEGREE = 90
CHANNELS = (0, 1, 2)
NAMES = "spd"
structures = [
    np.array([[-12.0, 5.0, -3.0], [5.0, -6.0, 2.0], [-3.0, 2.0, -5.0]]),
    np.array([[-4.0, 4.0, -3.0], [4.0, -8.0, 3.0], [-3.0, 3.0, -6.0]]),
]
OCCUPATION = 1.0  # two spins times k-point weight one half

# Quadrature on x = r/S in (0,1) and a spectral running integral from 0 to x.
t, w = legendre.leggauss(120)
x, w = (t + 1) / 2, w / 2
leg = legendre.legvander(t, DEGREE + 1)
order = np.arange(DEGREE + 1)
running = np.empty((len(x), DEGREE + 1))
running[:, 0] = x
for m in range(1, DEGREE + 1):
    running[:, m] = (leg[:, m + 1] - leg[:, m - 1]) / (2 * (2 * m + 1))
cumulative = running @ ((2 * order + 1)[:, None] * leg[:, :-1].T * w)

# Orthonormal basis for u = r*phi: x^(l+1) times Jacobi polynomials.
basis, kinetic, edge = [], [], []
for l in CHANNELS:
    beta = 2 * l + 2
    values, slopes = [], []
    for n in range(NBASIS):
        norm = np.sqrt(2 * n + beta + 1)
        poly = eval_jacobi(n, 0, beta, t)
        dpoly = np.zeros_like(t)
        if n > 0:
            dpoly = (n + beta + 1) * eval_jacobi(n - 1, 1, beta + 1, t)
        values.append(norm * x**(l + 1) * poly)
        slopes.append(norm * ((l + 1) * x**l * poly + x**(l + 1) * dpoly))
    values, slopes = np.array(values), np.array(slopes)
    assert np.allclose((values * w) @ values.T, np.eye(NBASIS), atol=1e-10)
    basis.append(values)
    kinetic.append((slopes * w) @ slopes.T
                   + l * (l + 1) * (values * (w / x**2)) @ values.T)
    edge.append(np.sqrt(2 * np.arange(NBASIS) + beta + 1.0))
blocks = [slice(l * NBASIS, (l + 1) * NBASIS) for l in CHANNELS]


def boundary_matrix(structure):
    """Matrix B with S dpsi_l/dr = sum_m B_lm psi_m at r = S, from tail cancellation."""
    ls = np.array(CHANNELS, dtype=float)
    j = 1 / (2 * (2 * ls + 1))
    amplitude = np.eye(3) - j[:, None] * structure
    slope = -np.diag(ls + 1) - (ls * j)[:, None] * structure
    return slope @ np.linalg.inv(amplitude)


boundaries = [boundary_matrix(s) for s in structures]
for b in boundaries:
    assert np.allclose(b, b.T, atol=1e-12)


def hamiltonian(radius, potential, boundary):
    h = np.zeros((3 * NBASIS, 3 * NBASIS))
    for l in CHANNELS:
        h[blocks[l], blocks[l]] = (kinetic[l] / radius**2
                                   + (basis[l] * (w * potential)) @ basis[l].T)
        for m in CHANNELS:
            factor = (float(l == m) + boundary[l, m]) / radius**2
            h[blocks[l], blocks[m]] -= factor * np.outer(edge[l], edge[m])
    return (h + h.T) / 2


def exchange_correlation(density):
    """Energy per electron and potential in Ry (libxc returns hartree)."""
    eps, pot = libxc.eval_xc("lda,vwn", density, spin=0, deriv=1)[:2]
    return 2 * np.ravel(eps), 2 * np.ravel(pot[0])


def solve_sphere(radius):
    """Self-consistent all-electron solution at fixed occupations."""
    r = radius * x
    screening = 2 * CHARGE / r * (1 - np.exp(-r))
    for _ in range(300):
        potential = -2 * CHARGE / r + screening
        rho = np.zeros_like(r)  # electrons per unit radius
        states, band_sum, surface_density = [], 0.0, 0.0
        for k, boundary in enumerate(boundaries):
            energies, vectors = np.linalg.eigh(
                hamiltonian(radius, potential, boundary))
            for band in (0, 1):
                parts = [vectors[blocks[l], band] for l in CHANNELS]
                for l in CHANNELS:
                    rho += OCCUPATION * (parts[l] @ basis[l])**2 / radius
                    surface_density += (OCCUPATION * (parts[l] @ edge[l])**2
                                        / (4 * np.pi * radius**3))
                band_sum += OCCUPATION * energies[band]
                states.append((k, band, energies[band],
                               [p @ p for p in parts]))
        inner = radius * (cumulative @ rho)
        outer = radius * (w @ (rho / r) - cumulative @ (rho / r))
        hartree = 2 * (inner / r + outer)
        density = rho / (4 * np.pi * r**2)
        eps, mu = exchange_correlation(density)
        change = hartree + mu - screening
        if np.max(np.abs(change)) < 1e-8:
            break
        screening = screening + 0.5 * change
    else:
        raise AssertionError("self-consistency not reached")

    def integrate(f):
        return radius * (w @ f)

    kin = band_sum - integrate(rho * potential)
    coulomb = integrate(rho * (hartree / 2 - 2 * CHARGE / r))
    exc = integrate(rho * eps)
    eps_s, mu_s = exchange_correlation(np.array([surface_density]))
    return dict(radius=radius, r=r, rho=rho, states=states, T=kin, U=coulomb,
                Exc=exc, total=kin + coulomb + exc, hartree=hartree, mu=mu,
                screening=screening, xc_volume=3 * integrate(rho * (mu - eps)),
                n_s=surface_density, eps_s=eps_s[0], mu_s=mu_s[0],
                electrons=integrate(rho), integrate=integrate)


def radial_surface(l, energy, radius, charge, smooth):
    """Outward integration of phi = r^l g; returns D_l and phi_l(S)^2."""
    def rhs(r, y):
        g, dg, _ = y
        v = -2 * charge / r + smooth(r)
        return [dg, -2 * (l + 1) / r * dg + (v - energy) * g,
                g * g * r**(2 * l + 2)]
    start = 1e-5 * radius
    y0 = [1 - charge * start / (l + 1), -charge / (l + 1), 0.0]
    sol = solve_ivp(rhs, (start, radius), y0, method="DOP853",
                    rtol=1e-11, atol=1e-13)
    assert sol.success
    g, dg, norm = sol.y[:, -1]
    return l + radius * dg / g, g * g * radius**(2 * l) / norm


def log_derivative(function, radius, step=0.01):
    f = [function(radius * np.exp(k * step)) for k in (-2, -1, 1, 2)]
    return (f[0] - 8 * f[1] + 8 * f[2] - f[3]) / (12 * step)


def surface_rows(sol):
    """Surface terms of every occupied state and l."""
    s = sol["radius"]
    coef = chebyshev.chebfit(t, sol["screening"], DEGREE)

    def smooth(r):
        angle = np.arccos(min(1.0, max(-1.0, 2 * r / s - 1)))
        return coef @ np.cos(order * angle)

    # Neutrality: total potential at S equals the xc potential there.
    assert abs(smooth(s) - 2 * CHARGE / s - sol["mu_s"]) < 1e-6
    rows = []
    for k, band, energy, weights in sol["states"]:
        for l in CHANNELS:
            d, phi2 = radial_surface(l, energy, s, CHARGE, smooth)
            common = OCCUPATION * weights[l] * s * phi2
            rows.append(dict(k=k, band=band, l=l, E=energy, c2=weights[l], D=d,
                             phi2=phi2, bond=common * (d - l) * (d + l + 1),
                             level=common * s**2 * (energy - sol["eps_s"])))
    return rows


# Frozen analytic potential: dD/dE and the level shift -dE/dlnS.
frozen_radius, frozen_charge = 2.5, 1.5


def frozen_smooth(r):
    return 0.4 * r


def frozen_level(radius):
    r = radius * x
    v = -2 * frozen_charge / r + frozen_smooth(r)
    return np.linalg.eigh(hamiltonian(radius, v, boundaries[1]))


level_energy, level_vectors = frozen_level(frozen_radius)
e0 = level_energy[0]
v_edge = -2 * frozen_charge / frozen_radius + frozen_smooth(frozen_radius)
frozen_surface = 0.0
for l in CHANNELS:
    args = (frozen_radius, frozen_charge, frozen_smooth)
    d, phi2 = radial_surface(l, e0, *args)
    d_up = radial_surface(l, e0 + 1e-4, *args)[0]
    d_down = radial_surface(l, e0 - 1e-4, *args)[0]
    assert abs((d_up - d_down) / 2e-4 * frozen_radius * phi2 + 1) < 1e-5
    c2 = np.sum(level_vectors[blocks[l], 0]**2)
    frozen_surface += c2 * frozen_radius * phi2 * (
        (d - l) * (d + l + 1) + frozen_radius**2 * (e0 - v_edge))
frozen_numeric = -log_derivative(lambda s: frozen_level(s)[0][0], frozen_radius)
assert abs(frozen_surface - frozen_numeric) < 2e-6

# Self-consistent spheres: energy derivative, volume virial, surface formula.
rydberg = physical_constants["Rydberg constant times hc in J"][0]
bohr = physical_constants["Bohr radius"][0]
to_gpa = rydberg / bohr**3 / 1e9
results = []
for radius in (2.4, 3.0):
    sol = solve_sphere(radius)
    r, rho, integrate = sol["r"], sol["rho"], sol["integrate"]
    assert abs(sol["electrons"] - CHARGE) < 1e-9
    # Coulomb and exchange-correlation identities, by spectral differentiation.
    slope = [chebyshev.chebval(t, chebyshev.chebder(
        chebyshev.chebfit(t, sol[key], DEGREE))) * 2 / radius
        for key in ("hartree", "mu")]
    coulomb_virial = integrate(rho * r * (slope[0] + 2 * CHARGE / r**2))
    assert abs(coulomb_virial + sol["U"]) < 2e-6
    xc_edge = 4 * np.pi * radius**3 * sol["n_s"] * (sol["mu_s"] - sol["eps_s"])
    assert abs(integrate(rho * r * slope[1])
               - xc_edge + sol["xc_volume"]) < 2e-6
    numeric = -log_derivative(lambda s: solve_sphere(s)["total"], radius)
    virial = 2 * sol["T"] + sol["U"] + sol["xc_volume"]
    rows = surface_rows(sol)
    surface = sum(q["bond"] + q["level"] for q in rows)
    # Tolerance covers the self-consistency threshold and the difference stencil.
    assert abs(virial - numeric) < 5e-6
    assert abs(surface - numeric) < 5e-6
    assert abs(surface - xc_edge - numeric) > 1e-3  # xc correction is needed
    # Tail cancellation with independently integrated logarithmic derivatives.
    for k in (0, 1):
        pot = [2 * (2 * q["l"] + 1) * (q["D"] + q["l"] + 1) / (q["D"] - q["l"])
               for q in rows if q["k"] == k and q["band"] == 1]
        residual = np.linalg.svd(np.diag(pot) - structures[k], compute_uv=False)
        assert residual[-1] < 1e-5
    results.append((sol, rows, numeric, virial, surface, xc_edge))

print(f"nuclear charge = number of electrons: {CHARGE:.0f}")
for k, s in enumerate(structures):
    print(f"k{k+1} structure ss,pp,dd: {s[0,0]:.0f} {s[1,1]:.0f} {s[2,2]:.0f};"
          f" sp,sd,pd: {s[0,1]:.0f} {s[0,2]:.0f} {s[1,2]:.0f}")
    b = boundaries[k]
    print(f"k{k+1} B ss,pp,dd: {b[0,0]:.4f} {b[1,1]:.4f} {b[2,2]:.4f};"
          f" sp,sd,pd: {b[0,1]:.4f} {b[0,2]:.4f} {b[1,2]:.4f}")
print(f"frozen level, S = {frozen_radius} bohr: E = {e0:.6f} Ry")
print(f"  -dE/dlnS numeric {frozen_numeric:.6f}, surface {frozen_surface:.6f} Ry")
for index, (sol, rows, numeric, virial, surface, xc_edge) in enumerate(results):
    s = sol["radius"]
    gpa = to_gpa / (4 * np.pi * s**3)
    print(f"--- sphere radius S = {s:.1f} bohr")
    if index == 0:
        print(f"T = {sol['T']:.6f} Ry, U = {sol['U']:.6f} Ry")
        print(f"E_xc = {sol['Exc']:.6f} Ry, E_total = {sol['total']:.6f} Ry")
        print(f"3*int n(mu-eps) = {sol['xc_volume']:.6f} Ry")
        print(f"n(S) = {sol['n_s']:.6f} bohr^-3")
        print(f"eps_xc(S) = {sol['eps_s']:.6f}, mu_xc(S) = {sol['mu_s']:.6f} Ry")
        for q in rows:
            if q["band"] == 1:
                if q["l"] == 0:
                    print(f"k{q['k']+1} valence level E = {q['E']:.6f} Ry")
                print(f"  {NAMES[q['l']]}: c^2 = {q['c2']:.5f}, D = {q['D']:.4f},"
                      f" phi(S)^2 = {q['phi2']:.5f} bohr^-3")
    for l in CHANNELS:
        bond = sum(q["bond"] for q in rows if q["l"] == l)
        level = sum(q["level"] for q in rows if q["l"] == l)
        print(f"{NAMES[l]}: bond {bond:.6f}, energy {level:.6f},"
              f" 3P_lV {bond+level:.6f} Ry; P_l {(bond+level)*gpa:.3f} GPa")
    core = sum(q["bond"] + q["level"] for q in rows if q["band"] == 0)
    print(f"core states' share of 3PV = {core:.2e} Ry")
    print(f"3PV from -dE/dlnS  = {numeric:.6f} Ry")
    print(f"3PV volume virial  = {virial:.6f} Ry")
    print(f"3PV surface formula = {surface:.6f} Ry")
    print(f"xc surface term = {xc_edge:.6f} Ry")
    print(f"3PV if that term is dropped = {surface-xc_edge:.6f} Ry")
    print(f"P = {surface/(4*np.pi*s**3):.4e} Ry/bohr^3 = {surface*gpa:.3f} GPa")
print("done: every assertion held")
```

Output:

```
nuclear charge = number of electrons: 4
k1 structure ss,pp,dd: -12 -6 -5; sp,sd,pd: 5 -3 2
k1 B ss,pp,dd: -0.1725 -0.7727 -1.5032; sp,sd,pd: -0.2028 0.1274 -0.1911
k2 structure ss,pp,dd: -4 -8 -6; sp,sd,pd: 4 -3 3
k2 B ss,pp,dd: -0.4388 -0.5980 -1.4694; sp,sd,pd: -0.3367 0.3061 -0.1837
frozen level, S = 2.5 bohr: E = -1.971219 Ry
  -dE/dlnS numeric -0.671058, surface -0.671058 Ry
--- sphere radius S = 2.4 bohr
T = 28.738886 Ry, U = -53.126204 Ry
E_xc = -5.484093 Ry, E_total = -29.871411 Ry
3*int n(mu-eps) = -5.176997 Ry
n(S) = 0.034772 bohr^-3
eps_xc(S) = -0.573788, mu_xc(S) = -0.748296 Ry
k1 valence level E = -0.705214 Ry
  s: c^2 = 0.97984, D = -0.1349, phi(S)^2 = 0.22067 bohr^-3
  p: c^2 = 0.01917, D = 0.5845, phi(S)^2 = 0.27459 bohr^-3
  d: c^2 = 0.00099, D = 1.8677, phi(S)^2 = 0.47693 bohr^-3
k2 valence level E = -0.625001 Ry
  s: c^2 = 0.91181, D = -0.2905, phi(S)^2 = 0.20897 bohr^-3
  p: c^2 = 0.08303, D = 0.4599, phi(S)^2 = 0.26202 bohr^-3
  d: c^2 = 0.00516, D = 1.7971, phi(S)^2 = 0.46890 bohr^-3
s: bond -0.154931, energy -0.553629, 3P_lV -0.708560 Ry; P_l -60.001 GPa
p: bond -0.082888, energy -0.025024, 3P_lV -0.107912 Ry; P_l -9.138 GPa
d: bond -0.006359, energy -0.002598, 3P_lV -0.008956 Ry; P_l -0.758 GPa
core states' share of 3PV = -2.60e-02 Ry
3PV from -dE/dlnS  = -0.825428 Ry
3PV volume virial  = -0.825428 Ry
3PV surface formula = -0.825428 Ry
xc surface term = -1.054123 Ry
3PV if that term is dropped = 0.228695 Ry
P = -4.7516e-03 Ry/bohr^3 = -69.898 GPa
--- sphere radius S = 3.0 bohr
s: bond -0.090707, energy -1.162687, 3P_lV -1.253394 Ry; P_l -54.343 GPa
p: bond -0.018922, energy -0.048974, 3P_lV -0.067896 Ry; P_l -2.944 GPa
d: bond -0.000139, energy -0.006469, 3P_lV -0.006608 Ry; P_l -0.286 GPa
core states' share of 3PV = -1.14e-03 Ry
3PV from -dE/dlnS  = -1.327898 Ry
3PV volume virial  = -1.327898 Ry
3PV surface formula = -1.327898 Ry
xc surface term = -0.701389 Ry
3PV if that term is dropped = -0.626509 Ry
P = -3.9137e-03 Ry/bohr^3 = -57.573 GPa
done: every assertion held
```
